# Mask Thickness for 0.01 Percent Transmission of a Gaussian Implant: test program

```python
"""Mask thickness for a Gaussian implant.

Result under test: a mask of thickness d = R + z*s, z = sqrt(2)*erfcinv(2*T),
transmits the fraction T of the dose; for T = 1e-4, z = 3.72 to two decimals.
R: projected range in the mask, s: straggle, D: dose, T: transmitted fraction,
z: excess thickness (d - R)/s. Lengths in angstrom, dose in ions/angstrom^2.
The integrals of the profile are done by quadrature, independently of erfc.
"""
import numpy as np
from scipy.constants import physical_constants, angstrom
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv
from scipy.stats import gamma

R, s, D, T = 3000.0, 700.0, 0.1, 1.0e-4
bohr = physical_constants["Bohr radius"][0] / angstrom


def profile(x, rng, strag, dose):
    return dose / (np.sqrt(2*np.pi)*strag) * np.exp(-(x-rng)**2/(2*strag**2))


def integral(a, b, rng, strag, dose):
    """Dose between depths a and b, split into pieces about 1 straggle wide."""
    pieces = max(1, int(np.ceil((b-a)/strag)))
    edges = np.linspace(a, b, pieces+1)
    return sum(quad(profile, lo, hi, args=(rng, strag, dose),
                    epsabs=0, epsrel=1e-11)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def beyond(d, rng, strag, dose):
    return integral(d, rng + 14*strag, rng, strag, dose)


def thickness_by_search(rng, strag, dose, target_dose):
    return brentq(lambda d: np.log(beyond(d, rng, strag, dose)/target_dose),
                  rng, rng + 7*strag, xtol=1e-9, rtol=1e-13)


# Closed formula against quadrature and root search
z = np.sqrt(2)*erfcinv(2*T)
d = R + z*s
total = integral(R - 14*s, R + 14*s, R, s, D)
assert abs(total/D - 1) < 1e-9
d_search = thickness_by_search(R, s, D, T*D)
assert abs(d_search - d) < 1e-5
assert round((d_search - R)/s, 2) == 3.72

# The excess in straggles must not depend on range, straggle or dose
pairs = [(500.0, 200.0, 0.01), (1200.0, 350.0, 1.0), (8000.0, 900.0, 0.3)]
z_pairs = [(thickness_by_search(r, w, q, T*q) - r)/w for r, w, q in pairs]
assert max(abs(np.array(z_pairs) - z)) < 1e-7

# Bounds on the Gaussian tail, tested against quadrature


def phi(t):
    return np.exp(-t*t/2)/np.sqrt(2*np.pi)


def lower(t):
    return phi(t)*(1/t - 1/t**3)


def upper(t):
    return phi(t)*(1/t - 1/t**3 + 3/t**5)


for t in (0.7, 1.5, 2.5, 3.715, 3.725, 5.0):
    tail = beyond(t, 0.0, 1.0, 1.0)
    assert lower(t) < tail < upper(t)
za, zb = 3.715, 3.725
assert lower(za) > T > upper(zb)

# Thinner masks
at_range = beyond(R, R, s, D)/D
one_less = beyond(d - s, R, s, D)/D
assert abs(at_range - 0.5) < 1e-9
assert abs(one_less - 0.5*erfc((z-1)/np.sqrt(2))) < 1e-10

# Counting only the part of the Gaussian below the mask surface (x > 0) as dose


def z_inside(rng, strag):
    inside = 0.5*erfc(-rng/(strag*np.sqrt(2)))
    return np.sqrt(2)*erfcinv(2*T*inside)


for rng, strag in ((R, s), (s, s)):
    kept = integral(0.0, rng + 14*strag, rng, strag, 1.0)
    found = thickness_by_search(rng, strag, 1.0, T*kept)
    assert abs((found - rng)/strag - z_inside(rng, strag)) < 1e-8
shift_example = (z_inside(R, s) - z)*s
z_shallow = z_inside(s, s)
assert 0 < shift_example < 0.01 and z_shallow - z > 0.01

# Concentration criterion: local value equal to T times the peak value
z_conc = np.sqrt(2*np.log(1/T))
d_conc = brentq(lambda x: np.log(profile(x, R, s, D)/profile(R, R, s, D)/T),
                R, R + 7*s, xtol=1e-9)
assert abs(d_conc - (R + z_conc*s)) < 1e-6 and d_conc > d
conc_at_d = profile(d, R, s, D)/profile(R, R, s, D)
T_conc = beyond(d_conc, R, s, D)/D

# Skewed profiles with equal mean and straggle: gamma shape and its mirror
skew = 0.5
k = 4/skew**2


def moment(n):
    return quad(lambda g: ((g-k)/np.sqrt(k))**n*gamma.pdf(g, k), 0, 90,
                epsabs=1e-12, limit=200, points=[k])[0]


assert abs(moment(0) - 1) < 1e-8 and abs(moment(1)) < 1e-8
assert abs(moment(2) - 1) < 1e-8 and abs(moment(3) - skew) < 1e-8
g_high, g_low = gamma.isf(T, k), gamma.ppf(T, k)
assert abs(quad(gamma.pdf, g_high, 90, args=(k,), epsabs=0)[0]/T - 1) < 1e-6
assert abs(quad(gamma.pdf, 0, g_low, args=(k,), epsabs=0)[0]/T - 1) < 1e-6
z_plus = (g_high - k)/np.sqrt(k)
z_minus = (k - g_low)/np.sqrt(k)
assert z_minus < z - 0.3 and z_plus > z + 0.3

print(f"projected range R = {R:.0f} angstrom")
print(f"straggle s = {s:.0f} angstrom")
print(f"dose D = {D:.1f} ions/angstrom^2")
print(f"target transmitted fraction T = {T:.1e} (no unit)")
print(f"excess z from formula = {z:.4f} straggles")
print(f"excess z from quadrature search = {(d_search-R)/s:.4f} straggles")
for (r, w, q), value in zip(pairs, z_pairs):
    print(f"z for R={r:.0f}, s={w:.0f} angstrom, D={q:.2f} /angstrom^2:"
          f" {value:.4f} straggles")
print(f"phi({za}) = {phi(za):.5e} (no unit)")
print(f"lower bound L({za}) = {lower(za):.5e} (no unit)")
print(f"phi({zb}) = {phi(zb):.5e} (no unit)")
print(f"upper bound U({zb}) = {upper(zb):.5e} (no unit)")
print(f"excess thickness z*s = {z*s:.1f} angstrom")
print(f"mask thickness d = {d:.1f} angstrom")
print(f"mask thickness d = {d/bohr:.1f} bohr")
print(f"transmitted dose at d = {beyond(d, R, s, D):.3e} ions/angstrom^2")
print(f"fraction transmitted at thickness R = {at_range:.4f} (no unit)")
print(f"fraction transmitted at d - s = {one_less:.3e} (no unit)")
print(f"ratio of that fraction to T = {one_less/T:.1f} (no unit)")
print(f"surface correction to d, example = {shift_example:.1e} angstrom")
print(f"z with surface correction when R = s: {z_shallow:.4f} straggles")
print(f"concentration at d over peak = {conc_at_d:.3e} (no unit)")
print(f"z from concentration criterion = {z_conc:.4f} straggles")
print(f"thickness from concentration criterion = {d_conc:.1f} angstrom")
print(f"fraction transmitted at that thickness = {T_conc:.2e} (no unit)")
print(f"z for gamma profile, skewness +{skew} = {z_plus:.3f} straggles")
print(f"z for mirrored profile, skewness -{skew} = {z_minus:.3f} straggles")
print("all good")
```

It prints:

```
projected range R = 3000 angstrom
straggle s = 700 angstrom
dose D = 0.1 ions/angstrom^2
target transmitted fraction T = 1.0e-04 (no unit)
excess z from formula = 3.7190 straggles
excess z from quadrature search = 3.7190 straggles
z for R=500, s=200 angstrom, D=0.01 /angstrom^2: 3.7190 straggles
z for R=1200, s=350 angstrom, D=1.00 /angstrom^2: 3.7190 straggles
z for R=8000, s=900 angstrom, D=0.30 /angstrom^2: 3.7190 straggles
phi(3.715) = 4.01802e-04 (no unit)
lower bound L(3.715) = 1.00320e-04 (no unit)
phi(3.725) = 3.87130e-04 (no unit)
upper bound U(3.725) = 9.80569e-05 (no unit)
excess thickness z*s = 2603.3 angstrom
mask thickness d = 5603.3 angstrom
mask thickness d = 10588.7 bohr
transmitted dose at d = 1.000e-05 ions/angstrom^2
fraction transmitted at thickness R = 0.5000 (no unit)
fraction transmitted at d - s = 3.274e-03 (no unit)
ratio of that fraction to T = 32.7 (no unit)
surface correction to d, example = 1.6e-03 angstrom
z with surface correction when R = s: 3.7624 straggles
concentration at d over peak = 9.922e-04 (no unit)
z from concentration criterion = 4.2919 straggles
thickness from concentration criterion = 6004.4 angstrom
fraction transmitted at that thickness = 8.86e-06 (no unit)
z for gamma profile, skewness +0.5 = 4.821 straggles
z for mirrored profile, skewness -0.5 = 2.708 straggles
all good
```
